When a Zhdanov Block Gives a Rhombohedral Lattice

Consider two ways of stacking silicon carbide in blocks of five sheets, written 41 and 32. It is tempting to give both a unit cell five sheets high with a vertical edge. For 32 that cell describes the wrong crystal. Label the three possible lateral positions of a sheet A, B and C. The block 32 means three steps forward in the order A→B→C→A and then two steps backward:

A B C A C | B …

The sixth sheet is at B, not at A. A five-sheet cell with a vertical edge forces it to A, and the stack becomes A B C A C A B C A C …. Its steps are +, +, +, −, +, repeated. Read cyclically, these are four forward steps and one backward step, which is the block 41. A band-structure or diffraction calculation in that cell would therefore treat a different polytype. Other choices of the five sheets can be worse: B C A C B, closed vertically, puts a B sheet directly above a B sheet. The correct vertical period of 32 is fifteen sheets. What decides between one block and three is the remainder of a small integer on division by three.

Let each sheet have the triangular lattice T generated by vectors a₁ and a₂ of length a, with 120° between them, and let successive sheets be a distance h apart along the unit vector z. The lateral shift of a forward step is

d = (2a₁ + a₂)/3.

It is not a vector of T, but 3d = 2a₁ + a₂ is. Three forward steps therefore restore the lateral position, and a backward step, −d, is equivalent to two forward steps, 2d. Sheet j occupies the positions

x_j d + T, with x_j = 0, 1 or 2 counted modulo 3.

Two neighbouring sheets never have the same x in a close-packed stack, so every step

e_j = x_{j+1} − x_j (mod 3)

is either +1 or −1. A Zhdanov block lists the lengths of alternating runs of forward and backward steps. Let it contain F forward and B backward steps, so that it has N = F + B steps, and therefore N sheets per block.

In silicon carbide a “sheet” is a bilayer: a silicon layer with a carbon layer above it at the same lateral position, at height 3h/4 in the ideal structure. The numbers x_j thus fix every atom. Since silicon must be carried to silicon, a translation of the crystal moves sheets by a whole number p of spacings h.

Two conditions on the block are needed. First, it must have an even number of entries, because only then does its repetition start again with a forward run. Second, it must be minimal: its sequence of steps must not be a shorter sequence written several times. The statement to be proved is then as follows. If F − B is not divisible by three, the lattice is rhombohedral and its vertical period is 3Nh. If F − B is divisible by three, the lattice is primitive hexagonal and its vertical period is Nh.

To find the lattice, take a translation with lateral part u and vertical part ph. It carries sheet j onto sheet j + p, so it is a symmetry if and only if

x_j d + u + T = x_{j+p} d + T for every j.

Equivalently,

u ∈ (x_{j+p} − x_j)d + T for every j.

The vectors 0, d and 2d are inequivalent modulo T. One vector u can therefore satisfy all these conditions only if x_{j+p} − x_j has the same value, modulo 3, for every j. Write this for j + 1 and for j, and subtract:

(x_{j+1+p} − x_{j+1}) − (x_{j+p} − x_j) = 0 (mod 3).

Regrouping the four terms gives

(x_{j+1+p} − x_{j+p}) − (x_{j+1} − x_j) = e_{j+p} − e_j = 0 (mod 3).

The difference of two steps can be only 0, 2 or −2, and of these only 0 is divisible by three. Hence e_{j+p} = e_j: the sequence of steps must repeat after p sheets. Conversely, if the steps repeat after p sheets, the differences x_{j+p} − x_j do not change from one j to the next, and a suitable u exists.

The allowed values of p are the multiples of N. To see this, let P be the smallest positive repeat of the step sequence. Divide any repeat p by P and write p = qP + r, with 0 ≤ r < P. Both p and qP are repeats, so r is one too. Since P is the smallest positive repeat, r = 0, and every repeat is a multiple of P. In particular N is a multiple of P. If P were smaller than N, the block would be a shorter sequence of steps written several times, which minimality forbids. Hence P = N.

Across one block the lateral position changes by the sum of its steps. Any N consecutive steps contain the same F forward and B backward steps, wherever the counting starts, so

x_{j+N} − x_j = F − B = s (mod 3), with s = 0, 1 or −1.

All translations of the crystal are therefore integer combinations of a₁, a₂ and

g = s d + N h z.

The vertical period follows at once. After m blocks the translation is

m g = m s d + m N h z.

A vector of T can cancel its lateral part only if m s d lies in T, which requires m s to be divisible by three. For s = 0 the smallest positive m is 1. For s = 1 or s = −1 it is 3. Hence

c = N h if F − B is divisible by 3,
c = 3N h if it is not.

It remains to show that the tripled case really is rhombohedral. A rotation by 120° about z sends a₁ to a₂ and a₂ to −a₁ − a₂. It changes d into

(2a₂ − a₁ − a₂)/3 = (a₂ − a₁)/3 = d − a₁,

which is equivalent to d. The lattice therefore has a threefold axis for every s. A rotation by 60° sends a₁ to a₁ + a₂ and a₂ to −a₁, so that d becomes

(2a₁ + 2a₂ − a₁)/3 = (a₁ + 2a₂)/3 = −d + a₁ + a₂,

which is equivalent to −d. For s = 0 this does no harm, because g has no lateral part, and the lattice has a sixfold axis, although the arrangement of atoms within the block need not share it. For s = ±1 the rotated g has the lateral part −s d, whereas every lattice vector at height Nh has the lateral part s d modulo T. These differ by 2s d, which is not in T. The sixfold axis is lost and the threefold axis remains.

The primitive cell can be written down explicitly. Let g₁ = g, and let g₂ and g₃ be g turned by 120° and 240°. Their heights are equal, so

g₁ − g₂ = s d − s(d − a₁) = s a₁.

Turning this equation by 120° gives g₂ − g₃ = s a₂. Since s = ±1, the three vectors generate a₁ and a₂ as well as g, and hence the whole lattice. They have equal lengths and equal mutual angles, which is the defining form of a rhombohedral cell. Their lateral parts add to zero, so their sum is 3Nh z, the conventional period found above. This completes the proof.

The shape of the cell follows from the length of d. With a₁·a₂ = −a²/2,

|d|² = (4a² + a² + 4a₁·a₂)/9 = (5a² − 2a²)/9 = a²/3.

The edge ρ of the rhombohedral cell therefore satisfies

ρ² = a²/3 + N²h².

The difference g₁ − g₂ has length a, so a² = 2ρ²(1 − cos α), and the angle α between edges is given by

cos α = 1 − a²/(2ρ²).

A large N makes the cell long and narrow, with a small α. The opposite limit is N = 1, the unending forward sequence ABCABC…, which has no backward run and is treated here as a one-step block. It has F − B = 1 and a period of three sheets, and appears as 3R in the numerical output. For the ideal spacing, h² = 2a²/3, the edge is ρ² = a²/3 + 2a²/3 = a². Then cos α = 1/2 and α = 60°, which is the primitive cell of a face-centred cubic lattice. This is the polytype called 3C. Its cubic symmetry is a special case of the rhombohedral result, not an exception to it.

For the worked example take a = 0.31 nm and h = 0.25 nm, rough values for silicon carbide, and hold them fixed for all polytypes. The block 41 has F − B = 4 − 1 = 3. The remainder is zero, so the polytype is 5H, with

c = 5 × 0.25 nm = 1.25 nm.

The block 32 has F − B = 3 − 2 = 1, so the polytype is 15R, with

c = 3 × 5 × 0.25 nm = 3.75 nm.

Both blocks contain five sheets, yet the conventional periods differ by a factor of three. The primitive cells do not differ in volume: each contains one block. For 15R the primitive edge and angle are

ρ = √[(0.31 nm)²/3 + (1.25 nm)²] = 1.263 nm,

cos α = 1 − (0.31 nm)²/[2(1.263 nm)²] = 0.970, so α = 14.1°.

The volume is the base area times the height of one block:

V = (√3/2)(0.31 nm)²(1.25 nm) = 0.104 nm³.

The last digits belong to the rounded inputs, not to the real crystal: with a = 0.308 nm and h = 0.252 nm the edge becomes about 1.27 nm and the angle 13.9°.

A calculation for 15R thus needs only five bilayers, or ten atoms, provided that the cell is inclined. The fifteen-sheet cell is the price of keeping a₁ and a₂ as the base and making the third edge vertical.

The familiar hexagonal polytypes follow the same rule. The blocks 22 and 33 have F − B = 0 and give 4H and 6H, with periods of 1.00 nm and 1.50 nm. A nonzero difference can also give a hexagonal lattice, as 41 shows, so equality of F and B is sufficient but not necessary. The sign of F − B does not affect the lattice type either: 34 has F − B = −1 and gives 21R.

Diffraction can distinguish the cases, provided that suitable reflections are chosen. Describe the crystal in the vertical cell of 3N sheets, with Miller indices H, K and l. This cell contains three blocks, each displaced from the one below by g, whose fractional coordinates are (2s/3, s/3, 1/3). Each displacement multiplies the scattered amplitude of a block by

w = exp{2πi[s(2H + K) + l]/3}.

The total amplitude is the amplitude of one block times 1 + w + w². Because w³ = 1, this sum is 3 when w = 1 and zero otherwise. Since 2H + K and K − H differ by 3H, a reflection can appear only if

s(K − H) + l = 0 (mod 3).

If K − H is divisible by three, this requires l = 0 (mod 3) for every s, so the absences in such rows cannot tell the cases apart. In the ideal structure all sheets scatter with the same lateral phase in these rows, and only l equal to a multiple of 3N survives. For the row H = 1, K = 0 the condition becomes l = s (mod 3). The amplitudes were computed from the ideal atomic positions, with point scatterers weighted by atomic number. For l from 0 to 14 they give the following visible reflections:

32 (s = 1): l = 1, 4, 7, 10, 13
23 (s = −1): l = 2, 5, 8, 11, 14
41 (s = 0): l = 0, 3, 6, 9, 12

The blocks 32 and 23 describe the same polytype in two orientations, since a half-turn about z changes d into −d and so exchanges forward and backward steps. A crystal containing both orientations can show both of the first two sets. In this row it still lacks the reflections with l divisible by three, and those are the ones that 5H shows. The pattern of 41 means simply that the fifteen-sheet cell is three times taller than necessary.

The condition of minimality cannot be dropped. Suppose that a block consists of k copies of a minimal block with F₀ forward and B₀ backward steps. Then

F − B = k(F₀ − B₀).

If F − B is not divisible by three, neither is F₀ − B₀, so the lattice is still rhombohedral. Its period is three times the minimal block, not three times the block as written. If F − B is divisible by three, the reason may be the factor k alone. The block 21 has F₀ − B₀ = 1 and gives 9R. Written three times, as 212121, it has F − B = 3, but the crystal has not changed and its lattice is still rhombohedral. A zero remainder can mislead in this way only when k is divisible by three. If F − B is itself zero, then F₀ − B₀ is zero too, and the lattice is certainly hexagonal.

This last remark settles lists with an odd number of entries. In 321 the last run is forward, so the next run, the 3 of the following copy, must be backward. The block that truly repeats is 321321. Every run now occurs once in each direction, so F = B = 6 and the polytype is 12H. The same exchange of directions occurs for any odd list, which therefore always gives a hexagonal lattice.

The rule was compared with lattices found by matching atoms directly, for all 1022 sequences of one to nine steps. These include cyclic shifts and mirror images as separate sequences. Among the minimal ones, 318 gave hexagonal and 658 gave rhombohedral lattices, each in agreement with the remainder of F − B. Another 12 sequences were repetitions of the misleading kind.

The preponderance of rhombohedral cases has a simple origin. Let Z_N be the number of sequences of N steps whose sum is divisible by three. The other 2^N − Z_N sequences have remainder 1 or −1, in equal numbers by mirror symmetry. A sequence of N + 1 steps has remainder zero if its last step cancels the remainder of the first N. Exactly one choice of last step does so when that remainder is nonzero, and none does when it is zero. Hence

Z_{N+1} = 2^N − Z_N.

Divide by 2^{N+1} and write f_N = Z_N/2^N:

f_{N+1} = 1/2 − f_N/2, or f_{N+1} − 1/3 = −(f_N − 1/3)/2.

The deviation from one third is halved and changes sign with each added step. For long sequences, then, about one third have zero remainder and two thirds do not. This counts possible sequences, not their abundance in grown crystals, which depends on energies and growth conditions.

The rule also shows what a regular array of stacking faults does. Let the part of the crystal above some interface glide by d or −d. All steps within the two parts are unchanged, and only the step across the interface is altered. A backward step shifted by −1 becomes −2, which equals +1 modulo 3. A forward step shifted by +1 becomes 2, which equals −1. The other two combinations would put neighbouring sheets directly above one another and are excluded. An allowed glide therefore reverses one step and changes F − B by +2 or −2.

Now apply the same glide once in every block of a hexagonal stack. F − B was divisible by three, and a change of ±2 makes it indivisible. The new lattice must be rhombohedral. In 4H, with steps + + − −, reversing the third step gives + + + −, or 31. Then F − B = 2, and the polytype is 12R, whose period is 3.00 nm instead of 1.00 nm. Here every block has one fault, at the same place, so the faulted stack is again periodic. A single isolated fault leaves two pieces of 4H displaced relative to each other, and the crystal as a whole then has no vertical period.

In most real polytypes the sheets are not perfectly equidistant, because atoms relax according to their surroundings. In 3C and 2H all sheets have equivalent surroundings, so their spacing stays uniform. If the relaxation is fixed by the local sequence of steps, sheets related by a lattice translation relax identically, and every translation survives. As an example, the atoms were displaced vertically by 0.1 % of h, or 0.00025 nm, wherever the steps below and above a sheet differ. All the polytypes in the numerical output kept their lattice type and number of sheets. Warming has a similarly small effect. With a rough expansion coefficient of 4 × 10⁻⁶ per K, the 15R period grows between 300 K and 500 K by

3.75 nm × 4 × 10⁻⁶ K⁻¹ × 200 K = 0.003 nm,

or 0.08 %. The rounding of h to two figures matters more: an uncertainty of 0.005 nm in h is 2 % of the period.

The assumption that real crystals and devices do break is perfect repetition. Take a stacking-fault density of 10⁴ per cm along the stacking direction, chosen here as an example of a heavily faulted crystal. The mean distance between faults is then 1000 nm, and a 15R period of 3.75 nm contains on average 3.75/1000, or about 0.4 %, of a fault. On average, roughly 270 periods fit between one fault and the next. The lattice type and period remain well defined within such a stretch, but across a fault made by a single glide the lateral registry does not continue unchanged. If faults come as close together as the blocks themselves, without regular order, there is no repeating block, and the rule has nothing to act on.

Values computed for the example and the checks

```
step words examined, up to 9 steps: 1022
minimal words, hexagonal: 318
minimal words, rhombohedral: 658
repeated words with F-B divisible by 3 but lattice R: 12
single-step flips of hexagonal stacks, all giving R: 2638
SiC rough inputs: a = 0.31 nm, h = 0.25 nm
block | F | B | F-B | N | lattice | period (nm)
one forward step | 1 | 0 | 1 | 1 | 3R | 0.75
11 | 1 | 1 | 0 | 2 | 2H | 0.50
22 | 2 | 2 | 0 | 4 | 4H | 1.00
33 | 3 | 3 | 0 | 6 | 6H | 1.50
21 | 2 | 1 | 1 | 3 | 9R | 2.25
31 | 3 | 1 | 2 | 4 | 12R | 3.00
41 | 4 | 1 | 3 | 5 | 5H | 1.25
32 | 3 | 2 | 1 | 5 | 15R | 3.75
34 | 3 | 4 | -1 | 7 | 21R | 5.25
3332 | 6 | 5 | 1 | 11 | 33R | 8.25
321321 | 6 | 6 | 0 | 12 | 12H | 3.00
212121 | 6 | 3 | 3 | 9 | 9R | 2.25
period ratio, block 32 to block 41: 3.0
4H with one glide per block: 12R
15R primitive cell edge: 1.2627 nm
15R primitive cell angle: 14.10 degrees
15R primitive cell volume: 0.1040 nm^3
one-step block at ideal h/a, cell angle: 60.00 degrees
visible (1 0 l), 15-sheet cell, block 32: l = [1, 4, 7, 10, 13]
visible (1 0 l), 15-sheet cell, block 23: l = [2, 5, 8, 11, 14]
visible (1 0 l), 15-sheet cell, block 41: l = [0, 3, 6, 9, 12]
rough expansion coefficient: 4e-06 per K
15R period growth, 300 K to 500 K: 0.0030 nm
sheet relaxation tested, 0.1 % of h: 0.00025 nm
rough stacking-fault density: 1e+04 per cm
mean fault spacing: 1000 nm
faults per 15R conventional period: 0.375 %
15R periods between faults: 267
```
